\section*{Atomic dark states and optical pumping under any fixed light polarisation, part 2}

An atom at rest has a degenerate lower level $J$ coupled to an upper level $J'$ (resonance $\omega_0$) by light of frequency $\omega$. Does its fluorescence stop for every fixed polarisation? The belief under test says no: if every sublevel has an allowed transition, scattering is steady.

Units are SI, with $\mathbf J$ in units of $\hbar$. The field is $\mathbf E=\tfrac12E_0(\boldsymbol\epsilon\,e^{-i\omega t}+\text{c.c.})$, with $I=\varepsilon_0cE_0^2/2$, $\boldsymbol\epsilon=\cos\chi\,\mathbf u+i\sin\chi\,\mathbf v$, $0\le\chi\le\pi/4$ (linear to circular) and $\mathbf n=\mathbf u\times\mathbf v$. Subscripts on kets name axes.

The matrices $(C_q)_{m'm}=\langle Jm;1q|J'm'\rangle$ ($q=\pm1,0$ for $\sigma^\pm,\pi$) have squared elements $w_q(m)$, with $w_{-1}(m)=w_{+1}(-m)$ and $\sum_qC_qC_q^\dagger=P_e$, the upper-level projector. The lower-to-upper dipole, with constant $\mathcal D$, is
\begin{equation}
\frac{d_x}{\mathcal D}=\frac{C_{-1}-C_{+1}}{\sqrt2},\qquad
\frac{d_y}{\mathcal D}=\frac{i(C_{-1}+C_{+1})}{\sqrt2},\qquad
\frac{d_z}{\mathcal D}=C_0 .
\label{cart}
\end{equation}
In the rotating-wave approximation, with $\Delta=\omega-\omega_0$,
\begin{equation}
H=-\hbar\Delta P_e-\frac{\hbar\Omega}{2}\,(V+V^\dagger),\qquad
V(\boldsymbol\epsilon)=\frac{\boldsymbol\epsilon\cdot\mathbf d}{\mathcal D},\qquad
\Omega=\frac{\mathcal DE_0}{\hbar},
\label{H}
\end{equation}
\begin{align}
J'=J-1:&\quad w_0=\frac{J^2-m^2}{J(2J+1)},&&w_{+1}=\frac{(J-m)(J-m-1)}{2J(2J+1)},\label{wm}\\
J'=J:&\quad w_0=\frac{m^2}{J(J+1)},&&w_{+1}=\frac{(J-m)(J+m+1)}{2J(J+1)},\label{w0}
\end{align}
and for $J'=J-1$
\begin{equation}
\sum_qw_q(m)=\frac{2(J^2-m^2)+(J-m)^2+(J+m)^2-2J}{2J(2J+1)}=\frac{4J^2-2J}{2J(2J+1)}=\frac{2J-1}{2J+1}.
\label{sum}
\end{equation}
About $\mathbf n$,
\begin{equation}
V=\cos\chi\,\frac{C_{-1}-C_{+1}}{\sqrt2}-\sin\chi\,\frac{C_{-1}+C_{+1}}{\sqrt2}
=\frac{(\cos\chi-\sin\chi)\,C_{-1}-(\cos\chi+\sin\chi)\,C_{+1}}{\sqrt2}.
\label{Vell}
\end{equation}
Let $S_g,S_e$ be $\exp(\eta J_n)$ in the lower and upper levels. Then
\begin{equation}
S_eC_qS_g^{-1}=e^{q\eta}C_q .
\label{conj}
\end{equation}
For $\chi<\pi/4$ and $\tanh\eta=\tan\chi$,
\begin{equation}
V(\boldsymbol\epsilon)=\sqrt{\cos2\chi}\;S_e\,V(\mathbf u)\,S_g^{-1}.
\label{main}
\end{equation}
The dark space $\mathcal K=\ker V$ is then $S_g\ker V(\mathbf u)$, where $\ker V(\mathbf u)$ is spanned by $|\pm J\rangle_u$ ($J'=J-1$) or $|0\rangle_u$ (integer $J'=J$). For $J'=J-1$, $\mathcal K$ is also spanned by $|J\rangle_{\mathbf n_\pm}$, where
\begin{equation}
\mathbf n_\pm=\pm\sin\theta\,\mathbf u+\cos\theta\,\mathbf n,\qquad\cos\theta=\tan\chi .
\label{npm}
\end{equation}
\begin{equation}
\bigl|\,{}_{\mathbf n_+}\!\langle J|J\rangle_{\mathbf n_-}\bigr|=\cos^{2J}\theta=\tan^{2J}\chi,
\label{overlap}
\end{equation}
with amplitudes on $|m\rangle_n$
\begin{equation}
\binom{2J}{J-m}^{1/2}\cos^{J+m}\!\tfrac\theta2\;\bigl(\pm\sin\tfrac\theta2\bigr)^{J-m}.
\label{amp}
\end{equation}
Circular light has $V=-C_{+1}$; its dark states are $|J\rangle_n,|J-1\rangle_n$ for $J'=J-1$ and $|J\rangle_n$ for $J'=J$. Half-integer $J'=J$ otherwise has none, nor has $J'=J+1$. For $J'=J$, $V=\boldsymbol\epsilon\cdot\mathbf J/\sqrt{J(J+1)}$ and $\det(\boldsymbol\epsilon\cdot\mathbf J)=(\boldsymbol\epsilon\cdot\boldsymbol\epsilon)^{(2J+1)/2}\prod_{m=-J}^{J}m$.

\section{All population reaches the dark space}

Assume now that the upper level decays only to the lower one and that nothing else relaxes the lower level. The spontaneous rate from an upper state, summed over lower states with $\sum_qC_qC_q^\dagger=P_e$, is $\Gamma=\omega_0^3\mathcal D^2/(3\pi\varepsilon_0\hbar c^3)$, and the jump operators are $c_q=\sqrt\Gamma\,C_q^\dagger$. The master equation is
\begin{equation}
\dot\rho=\mathcal L\rho=-\frac i\hbar\bigl(H_{\rm eff}\rho-\rho H_{\rm eff}^\dagger\bigr)+\sum_qc_q\rho c_q^\dagger,\qquad H_{\rm eff}=H-\frac{i\hbar\Gamma}2P_e .
\end{equation}
Let $P_{\mathcal K}$ project on $\mathcal K\ne0$. The operators $H_{\rm eff}$, $H_{\rm eff}^\dagger$ and $c_q$ all annihilate $\mathcal K$. Every operator supported on $\mathcal K$ is therefore stationary, and, because $P_{\mathcal K}H_{\rm eff}=(H_{\rm eff}^\dagger P_{\mathcal K})^\dagger=0$,
\begin{equation}
\frac{d}{dt}\operatorname{tr}(P_{\mathcal K}\rho)=\sum_q\operatorname{tr}\bigl(P_{\mathcal K}c_q\rho c_q^\dagger P_{\mathcal K}\bigr)\ge0 .
\label{mono}
\end{equation}
It remains to exclude a stationary state that keeps scattering without ever feeding $\mathcal K$.

Let $\rho$ be a stationary density matrix with support $W$, and $|\phi\rangle\perp W$, so $\rho|\phi\rangle=0$. Then $0=\langle\phi|\mathcal L\rho|\phi\rangle=\sum_q\|\rho^{1/2}c_q^\dagger\phi\|^2$, so $c_q^\dagger\phi\perp W$, which means $c_qW\subset W$. With this, $0=(\mathcal L\rho)|\phi\rangle=(i/\hbar)\rho H_{\rm eff}^\dagger|\phi\rangle$, so $H_{\rm eff}W\subset W$. Put $E=P_eW$. For $w\in W$ the vector $c_qw=c_qP_ew$ lies in $W$ and in the lower level, and $H_{\rm eff}c_qw=-\tfrac12\hbar\Omega Vc_qw$ lies in $W$ and in the upper level. So $E$ is invariant under every $VC_q^\dagger$. Stationarity in Eq.~(\ref{mono}) requires $P_{\mathcal K}c_q\rho^{1/2}=0$, that is $P_{\mathcal K}C_q^\dagger E=0$. Both properties extend to linear combinations over $q$. Suppose $E\neq0$.

For $\chi<\pi/4$, counting exponents as in Eq.~(\ref{conj}) gives $S_g^{-1}C_q^\dagger S_e=e^{q\eta}C_q^\dagger$. These three operators span the same space as the $C_p'^{\,\dagger}$, where $C'_p$ are the spherical components about $\mathbf u$, and $V(\mathbf u)=C_0'$. By Eq.~(\ref{main}), $VC_q^\dagger=\sqrt{\cos2\chi}\,S_e\,C'_0\,(S_g^{-1}C_q^\dagger S_e)\,S_e^{-1}$. Hence $E'=S_e^{-1}E$ is invariant under the three $C_0'C_p'^{\,\dagger}$, and the second property becomes $P_{\mathcal K}S_gC_p'^{\,\dagger}E'=0$.

Take $J'=J-1$. The operator $C'_0C_{-1}'^{\,\dagger}$ sends $|m'\rangle_u$ to $|m'+1\rangle_u$ with squared weight $w_{-1}(m'+1)\,w_0(m'+1)$, which by Eq.~(\ref{wm}) is nonzero for $-J+1\le m'\le J-2$. Applied $J-1-m_0$ times to a vector whose lowest component is $m_0$, it yields a nonzero multiple of $|J-1\rangle_u$. The lowering operator $C'_0C_{+1}'^{\,\dagger}$ then yields all other upper states, so $E'$ is the whole upper level. The ranges of the $C_p'^{\,\dagger}$ span the lower level, since a vector orthogonal to them is annihilated by all $C'_p$ and vanishes by Eq.~(\ref{sum}). As $S_g$ is invertible, the condition would force $P_{\mathcal K}=0$, a contradiction.

Take integer $J'=J$. The three operators are proportional to $J_u^2$, $A=J_uJ_+$ and $B=J_uJ_-$, with ladders about $\mathbf u$. Invariance under $J_u^2$ implies invariance under its spectral projectors, which are polynomials in it, so $E'$ contains a nonzero $\alpha|k\rangle+\beta|{-k}\rangle$ with $k\ge0$. If $k=0$, $A$ gives $|1\rangle$. If $k\ge2$ and $\alpha\ne0$, $B$ gives components $k-1$ and $-k-1$ with different $m^2$, the projector isolates $|k-1\rangle$, and further steps reach $|1\rangle$. If $k\ge2$ and $\alpha=0$, $A$ leads likewise to $|{-1}\rangle$. If $k=1$ with $\alpha,\beta\neq0$ and $J\ge2$, $A$ annihilates $|{-1}\rangle$ and gives $|2\rangle$, and $B$ returns $|1\rangle$. From $|\pm1\rangle$ the decay operator $J_\mp$ gives $|0\rangle_u$. For $J=1$, $J_-$ or $J_+$ gives $|0\rangle_u$ directly from $\alpha|1\rangle+\beta|{-1}\rangle$. The condition then demands $P_{\mathcal K}S_g|0\rangle_u=0$, although $S_g|0\rangle_u$ is the dark state itself.

For circular light $V=-C_{+1}$. If $J'=J-1$, the operator $C_{+1}C_0^\dagger$ raises $m'$ by one with nonzero weight $w_0(m')w_{+1}(m')$ for $m'\le J-2$, so $|J-1\rangle_n\in E$, and $C_{-1}^\dagger$ sends it to the dark $|J\rangle_n$. If $J'=J$, repeated use of $C_{+1}C_{-1}^\dagger\propto J_+^2$ leads to a nonzero $\alpha|J\rangle+\beta|J-1\rangle$ in $E$. The decay operator $J_+$ (if $\beta\ne0$) or $J_n$ (if $\beta=0$) sends it to the dark $|J\rangle_n$. Again the condition fails.

So $E=0$ and a stationary $\rho$ lives on the lower level. The upper--lower block of $\mathcal L\rho=0$ is then $(i\Omega/2)V\rho=0$, which places the support in $\mathcal K$. For any initial state the time average $\bar\rho_T$ over $[0,T]$ obeys $\mathcal L\bar\rho_T=[\rho(T)-\rho(0)]/T\to0$, so its limit points are stationary and $\operatorname{tr}P_{\mathcal K}\bar\rho_T\to1$. The function $\operatorname{tr}P_{\mathcal K}\rho(t)$ is monotone and bounded, so it has a limit, equal to that of its average, namely 1. With $Q=1-P_{\mathcal K}$, the block $Q\rho Q$ tends to zero, and by positivity so does $Q\rho P_{\mathcal K}$. Any $X$ with $\mathcal LX=0$ is a constant linear combination of evolving density matrices, so $X=P_{\mathcal K}XP_{\mathcal K}$, and the kernel of $\mathcal L$ has dimension $(\dim\mathcal K)^2$.

\section{The photon budget for $J\to J-1$}

Because $H_{\rm eff}=H_{\rm eff}Q$ and $c_q=c_qQ$, the block $Q\rho Q$ obeys a closed linear equation with a generator $\mathcal L_Q$. All its solutions decay, so in finite dimension they decay exponentially and $\mathcal L_Q$ is invertible. Then $R=\int_0^\infty Q\rho Q\,dt$ is the unique solution of $\mathcal L_QR=-Q\rho(0)Q$, and the mean photon number is $N=\Gamma\operatorname{tr}(P_eR)$.

The map $V$ has rank $2J-1$, so its singular-value decomposition gives orthonormal bright states $|b_k\rangle$ and upper states $|e_k\rangle$, $k=1,\dots,2J-1$, with $V|b_k\rangle=s_k|e_k\rangle$ and $s_k>0$. The Hamiltonian splits into two-level pairs with $\Omega_k=\Omega s_k$. For the unpolarised start each $|b_k\rangle$ has weight $1/(2J+1)$. Try an $R$ without elements between different pairs, with $R_{ee}=\kappa$ equal for all pairs, $R_{bb}=\beta_k$ and $R_{eb}=\gamma_k$. By Eq.~(\ref{sum}) the jump term is $\Gamma\kappa\sum_qC_q^\dagger C_q=\Gamma\kappa(2J-1)/(2J+1)$ times the identity, which creates no elements between pairs. The equations for pair $k$ are
\begin{align}
ee:&\quad\Omega_k\operatorname{Im}\gamma_k-\Gamma\kappa=0,\\
bb:&\quad-\Omega_k\operatorname{Im}\gamma_k+\Gamma\kappa\,\frac{2J-1}{2J+1}=-\frac1{2J+1},\\
eb:&\quad\Bigl(i\Delta-\frac\Gamma2\Bigr)\gamma_k+\frac{i\Omega_k}2(\beta_k-\kappa)=0 ,
\end{align}
where the first uses $(i\Omega_k/2)(\gamma_k^*-\gamma_k)=\Omega_k\operatorname{Im}\gamma_k$. The first fixes $\operatorname{Im}\gamma_k$, and the real and imaginary parts of the third fix $\operatorname{Re}\gamma_k$ and $\beta_k$. The sum of the first two gives $2\Gamma\kappa/(2J+1)=1/(2J+1)$, so $\Gamma\kappa=\tfrac12$ for every $k$, consistent with the trial form. By uniqueness this is the solution, and
\begin{equation}
N=(2J-1)\,\Gamma\kappa=J-\tfrac12 .
\end{equation}
The same equations give the mean time spent outside $\mathcal K$,
\begin{equation}
\operatorname{tr}R=\frac{2J-1}\Gamma+\frac{2\Delta^2+\Gamma^2/2}{\Gamma\,\Omega^2}\sum_k\frac1{s_k^2} .
\end{equation}
Intensity and detuning change this time and leave the number of photons fixed. The polarisation enters only through the $s_k$. For $J=1\to0$ the single value is $s_1^2=\tfrac13$ for every polarisation, so the time does not depend on it, while for $J=\tfrac32\to\tfrac12$ the values found below vary with $\chi$ and the time varies with them. The argument needs $V$ to reach every upper state, which fails for integer $J'=J$, and it needs the unpolarised start.

\section{What does remove the darkness}

A magnetic field $B\mathbf b$ adds $\mu_BB\,g\,J_b/\hbar$, with $J_b$ now carrying $\hbar$, in each level, in the linear Zeeman regime and with $g\ne0$ in the lower level. A stationary state without upper population must satisfy $V\rho=0$ from the upper--lower block and $[J_b,\rho]=0$ from the lower block. The spectrum of $J_b$ is non-degenerate, so $\rho$ is diagonal in the $|m\rangle_b$ and each occupied $|m\rangle_b$ is dark. Conversely a dark $|m\rangle_b$ is stationary. Since $V|m\rangle_b$ is a sum over orthogonal states $|m+q\rangle_b$, it vanishes only if every component $q$ with $w_q(m)\neq0$ is absent from the light.

For $J'=J-1$, the state $m=J$ needs $\sigma^-$ absent and $m=-J$ needs $\sigma^+$ absent, which by Eq.~(\ref{npm}) means a field parallel or antiparallel to $\mathbf n_\pm$. The state $m=J-1$ couples through $\pi$ and, when $J-1\ge2-J$, that is $J\ge\tfrac32$, also through $\sigma^-$, so it adds no new case, nor does its mirror image, nor the interior states that couple through all three. The exception is $J=1\to0$, where $m=0$ couples through $\pi$ alone and stays dark whenever $\mathbf b\cdot\boldsymbol\epsilon=0$. For integer $J'=J$, Eq.~(\ref{w0}) leaves pure $\pi$ light ($m=0$) and pure $\sigma^\pm$ light ($m=\pm J$). For half-integer $J'=J$, where $w_0$ has no zero, only pure $\sigma^\pm$ light ($m=\pm J$) remains. For all other field directions every stationary state has upper population and scatters. At weak field the Zeeman term admixes bright states with an amplitude linear in $B$, which suggests a rate proportional to $B^2$ at leading order. This scaling is not derived here, and it is tested numerically for the example below.

If the polarisation changes in time, with no static field, a lower-level vector that never absorbs is constant and lies in $\ker V(\boldsymbol\epsilon(t))$ for all $t$. For switching between $\mathbf x$ and $\mathbf y$, Eq.~(\ref{cart}) shows that it must be annihilated by both $C_{+1}$ and $C_{-1}$ about $z$. For $J'=J-1$ the kernels are spanned by $\{J,J-1\}$ and $\{-J,-J+1\}$, which share $m=0$ for $J=1$ and nothing for $J\ge\tfrac32$. For $J'=J\ge1$ they are $\{J\}$ and $\{-J\}$, which share nothing. Components of different frequency and different polarisation amount to such a time-dependent $\boldsymbol\epsilon$; if they share one polarisation, only the amplitude varies and $\ker V$ is unchanged. Motion across a polarisation gradient, off-resonant excitation to another upper level, and relaxation within the lower level each violate an assumption behind Eq.~(\ref{H}) or the master equation, so the results above no longer guarantee darkness. Whether it survives must be checked case by case. On $1\to0$, for example, $m=0$ about $z$ stays dark for any variation of $\boldsymbol\epsilon$ within the $xy$ plane.

\section{A number: $J=\tfrac32\to J'=\tfrac12$}

Take a closed model transition with the round parameters $\lambda=8.000\times10^{-7}$~m, $\Gamma=2\pi\times10^{7}\ \mathrm{s^{-1}}=6.28319\times10^7\ \mathrm{s^{-1}}$, $I=100\ \mathrm{W/m^2}$, $\Delta=0$ and $\chi=20^\circ$. Then $\omega=2\pi c/\lambda=2.35456\times10^{15}\ \mathrm{s^{-1}}$ and
\begin{align}
\mathcal D&=\sqrt{3\pi\varepsilon_0\hbar c^3\Gamma/\omega^3}=3.3783\times10^{-29}\ \mathrm{C\,m},\qquad E_0=\sqrt{2I/(\varepsilon_0c)}=274.49\ \mathrm{V/m},\nonumber\\
\Omega&=\frac{3.3783\times10^{-29}\times274.49}{\hbar}=8.7934\times10^7\ \mathrm{s^{-1}},\qquad\frac\Omega\Gamma=\frac{8.7934}{6.28319}=1.3995 .
\end{align}
About $\mathbf n$ the light has both $\sigma^+$ and $\sigma^-$, so each of the four sublevels has an allowed transition and the belief predicts steady scattering.

With $\tan\chi=0.36397$, one finds $\eta=\operatorname{artanh}0.36397=0.38145$ and $\theta=\arccos0.36397=68.656^\circ$. Equation~(\ref{amp}) with $\cos^2\frac\theta2=(1+\cos\theta)/2$ gives for $m=\tfrac32$ the amplitude $[(1+0.36397)/2]^{3/2}=0.5632$, and the full states, for $m=\tfrac32,\tfrac12,-\tfrac12,-\tfrac32$, are
\begin{equation}
|J\rangle_{\mathbf n_\pm}=(0.5632,\ \pm0.66613,\ 0.45488,\ \pm0.17934).
\end{equation}
Their overlap is $0.5632^2-0.66613^2+0.45488^2-0.17934^2=0.0482$, equal to $0.36397^3=0.0482$ as Eq.~(\ref{overlap}) requires.

The singular values of $V$ change with $\chi$, but none of them ever reaches zero. By Eq.~(\ref{Vell}) the $\sigma^\pm$ weights are $(1\pm\sin2\chi)/2$. The upper state $m'=\tfrac12$ is reached from $m=-\tfrac12$ with $w_{+1}=\tfrac16$ and from $m=\tfrac32$ with $w_{-1}=\tfrac12$, and $m'=-\tfrac12$ with the roles exchanged. The two upper states share no lower state, so $VV^\dagger$ is diagonal with
\begin{equation}
s^2=\frac{1\pm\sin2\chi}{12}+\frac{1\mp\sin2\chi}{4}=\frac13\mp\frac{\sin2\chi}6 .
\end{equation}
With $\sin2\chi=\sqrt{1-0.76604^2}$ this gives $s=0.4756$ and $0.6637$. For all $\chi$, $s^2$ lies between $\tfrac16$ and $\tfrac12$, so the rank is always 2 in a lower level of dimension 4.

The master equation has a stationary space of dimension $4=2^2$. Its slowest relaxation time, the inverse of the spectral gap of $\mathcal L$, is $8.54\times10^{-8}$~s. This counts coherences between $\mathcal K$ and its complement as well, so it bounds from above the asymptotic decay time of the population outside $\mathcal K$. The integrated emission is $N=1.000000$ photon, equal to $J-\tfrac12=1$, and the steady rate is zero. On $\tfrac32\to\tfrac32$ with the same $\Gamma$, $\Omega$ and $\chi$ the atom scatters steadily at $3.61\times10^6\ \mathrm{s^{-1}}$.

For the field, take the Land\'e factors of $^2D_{3/2}$ and $^2P_{1/2}$ with $g_s=2$, which are $1+(\tfrac{15}4+\tfrac34-6)/\tfrac{15}2=0.8000$ and $1+(\tfrac34+\tfrac34-2)/\tfrac32=0.6667$. At $B=1.0\times10^{-4}$~T the lower Larmor frequency is $g\mu_BB/\hbar=7.035\times10^6\ \mathrm{s^{-1}}$. Along $\mathbf n$ this field gives a steady rate of $2.52\times10^6\ \mathrm{s^{-1}}$. Along $\mathbf n_+$, tilted by $68.656^\circ$, the rate is zero within the numerical tolerance of $10^{-10}\,\Gamma$. At $2\times10^{-7}$~T and $4\times10^{-7}$~T along $\mathbf n$ the rates are $12.973$ and $51.891\ \mathrm{s^{-1}}$, with ratio $51.891/12.973=4.000$, the quadratic law. The rate at $10^{-4}$~T lies below the quadratic extrapolation $12.973\times500^2\ \mathrm{s^{-1}}$, so that field is already outside the leading-order regime.

Switching the polarisation between $\mathbf x$ and $\mathbf y$ with period $1.0\times10^{-6}$~s gives $2.98\times10^6\ \mathrm{s^{-1}}$, or $2.9829$ photons per period, while the same switching on $1\to0$ ends dark. The first number has a simple limit. Under linear light each upper state $|\pm\tfrac12\rangle$ decays to the dark $|\pm\tfrac32\rangle$ with weight $\tfrac12$, so Eq.~(\ref{mono}) reads $d\operatorname{tr}(P_{\mathcal K}\rho)/dt=\tfrac12\Gamma\operatorname{tr}(P_e\rho)$, and the photon number is twice the gain in dark weight. The spin-$\tfrac12$ states along $\pm x$ and $\pm y$ have squared overlap $\tfrac12$, so each $|\pm\tfrac32\rangle_x$ has weight $2\times(\tfrac12)^3=\tfrac14$ in the $y$-dark space. The cross term between $|\tfrac32\rangle_x$ and $|{-\tfrac32}\rangle_x$ is $(i/2)^3+(-i/2)^3=0$. If pumping is complete in each half-period, the dark weight rises from $\tfrac14$ to 1, which costs $\tfrac32$ photons per switch and 3 per period. Completeness is the only assumption in this count, so the shortfall of $2.9829$ from 3, under one per cent of 3, measures the incomplete pumping in a finite half-period. For slow switching the atom returns to darkness after each switch, and the mean rate tends to three photons per period.

The numerical check asserts the dark-state counts, Eq.~(\ref{main}), the two descriptions of $\mathcal K$, the overlap and, for half-integer $J$, the determinant, for random polarisations with $J\le4$; the stationary space of the master equation for $J\le3$; $N=J-\tfrac12$ for random polarisation, intensity and detuning; the field criterion on chosen dark and bright cases; and the quadratic ratio.

\section*{Calculated quantities}
\begin{verbatim}
dark-state number from SVD (linear, chi=20 deg, circular):
  J=1 -> J'=0: 2 2 2
  J=3/2 -> J'=1/2: 2 2 2
  J=2 -> J'=1: 2 2 2
  J=1 -> J'=1: 1 1 1
  J=2 -> J'=2: 1 1 1
  J=1/2 -> J'=1/2: 0 0 1
  J=3/2 -> J'=3/2: 0 0 1
  J=1 -> J'=2: 0 0 0
example J=3/2 -> 1/2, detuning 0
wavelength = 8.000e-07 m, omega = 2.35456e+15 s^-1
Gamma = 6.28319e+07 s^-1, intensity = 100.0 W/m^2
D = 3.3783e-29 C m, E0 = 274.492 V/m
Omega = 8.7934e+07 s^-1, Omega/Gamma = 1.3995
chi = 20.0 deg, cos(2chi) = 0.76604, tan(chi) = 0.36397
eta = 0.38145, theta = 68.656 deg
dark n+ amplitudes (m=3/2..-3/2): [0.5632  0.66613 0.45488 0.17934]
dark n- amplitudes (m=3/2..-3/2): [ 0.5632  -0.66613  0.45488 -0.17934]
|overlap| = 0.04822, tan^3(chi) = 0.04822
singular values of V: [0.66368 0.47561]
stationary-space dimension = 4
slowest pumping time = 8.5432e-08 s
mean photons before darkness = 1.000000
g lower = 0.8000, g upper = 0.6667, B = 1.0e-04 T
lower Larmor frequency g muB B/hbar = 7.0353e+06 s^-1
rate, B along n  = 2.5224e+06 s^-1
rate, B along n+ = 0.00 s^-1
rate at 2e-7 T = 1.2973e+01 s^-1, at 4e-7 T = 5.1891e+01 s^-1, ratio = 4.0000
x/y switching period = 1.0e-06 s
states dark to both x and y: 1->0: 1, 3/2->1/2: 0
switched rate 3/2->1/2 = 2.9829e+06 s^-1, photons per period = 2.9829
switched rate 1->0 = 0.00 s^-1
static rate 3/2->3/2, same Gamma, Omega, chi = 3.6073e+06 s^-1
\end{verbatim}
